# Schottky barrier slope with uniform interface states behind a thin layer: a program that tests the result

```python
# Result under test: a metal / thin layer / n-type semiconductor contact with
# uniform interface-state density D has a barrier that varies with metal work
# function at slope S = 1/(1 + e^2 D d/eps), if depletion charge is negligible.
# d, eps: thickness and permittivity of the layer; D: states per area and energy.
# Energies are held in eV and D in 1/(m^2 eV), so e^2 D d/eps = e*D*d/eps here.
# Independent road: nonlinear Poisson equation on a grid, with an explicit sum
# over Fermi-occupied interface levels. The Fermi level is the zero of energy.
import numpy as np
from scipy.constants import e, k, hbar, h, m_e, epsilon_0, pi
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

# Rough typical parameters of epitaxial n-type GaAs with an oxide-like layer
affinity, gap, neutrality = 4.07, 1.42, 0.50     # eV; neutrality above valence edge
eps_semi, eps_layer = 12.9 * epsilon_0, 4.0 * epsilon_0
thickness = 1.0e-9                                # m
state_density = 1.0e18                            # 1/(m^2 eV)
donors = 1.0e22                                   # 1/m^3
mass_electron, mass_hole = 0.067 * m_e, 0.5 * m_e
room = 300.0                                      # K


def band_density(mass, temp):
    return 2 * (2 * pi * mass * k * temp / h**2) ** 1.5


def bulk_level(doping, temp=room):
    """Conduction edge minus Fermi level in the neutral bulk, eV."""
    return k * temp / e * np.log(band_density(mass_electron, temp) / doping)


def uniform(value):
    return lambda x: value + 0 * x


def solve_contact(work_function, density, doping=donors, temp=room,
                  layer=thickness, depth=0.0, screening=0.0):
    """Return barrier (eV) at the state sheet and depletion charge (C/m^2).
    density(x): states per m^2 and eV at energy x from the neutrality level.
    depth: distance of the sheet inside the semiconductor.
    screening: linear screening length of the metal (0 = perfect metal)."""
    kt = k * temp / e
    nc, nv = band_density(mass_electron, temp), band_density(mass_hole, temp)
    xi = bulk_level(doping, temp)
    cells, eps, kind = [], [], []

    def add(widths, permittivity, label):
        cells.extend(widths)
        eps.extend([permittivity] * len(widths))
        kind.extend([label] * len(widths))

    if screening > 0:
        add([screening / 10] * 120, epsilon_0, 0)
    add([layer / 10] * 10, eps_layer, 1)
    if depth > 0:
        add([depth / 6] * 6, eps_semi, 2)
    sheet = len(cells)
    add(list(np.diff(np.r_[0, np.geomspace(1e-10, 1.5e-6, 900)])), eps_semi, 2)
    cells, eps, kind = np.array(cells), np.array(eps), np.array(kind)
    x = np.r_[0, np.cumsum(cells)]
    x = x - x[sheet]

    def node_volume(label):
        part = cells * (kind == label)
        return 0.5 * (np.r_[part, 0] + np.r_[0, part])

    vol_semi, vol_metal = node_volume(2), node_volume(0)
    metal_rate = epsilon_0 / screening**2 if screening > 0 else 0.0
    cond = eps / cells
    start = 0.8
    width = np.sqrt(2 * eps_semi * (start - xi) / (e * doping))
    u = affinity + xi + (start - xi) * np.clip(1 - x / width, 0, None) ** 2
    u[:sheet + 1] = np.interp(x[:sheet + 1], [x[0], 0],
                              [work_function, affinity + start])
    u[0], u[-1] = work_function, affinity + xi
    step = 1e-3
    level = (np.arange(round(gap / step)) + 0.5) * step - neutrality
    weight = density(level) * step
    for _ in range(300):
        edge = u - affinity
        n = nc * np.exp(-edge / kt)
        p = nv * np.exp((edge - gap) / kt)
        fill = expit(-(edge[sheet] - gap + neutrality + level) / kt)
        sigma = -e * np.sum(weight * (fill - (level < 0)))
        sigma_slope = e * np.sum(weight * fill * (1 - fill)) / kt
        flux = cond * np.diff(u)
        res = np.zeros_like(u)
        res[1:-1] = np.diff(flux)
        res -= vol_semi * e * (doping - n + p)
        res -= vol_metal * metal_rate * (u - work_function)
        res[sheet] -= sigma
        diag = -(np.r_[cond, 0] + np.r_[0, cond])
        diag -= vol_semi * e * (n + p) / kt + vol_metal * metal_rate
        diag[sheet] -= sigma_slope
        res[0] = res[-1] = 0.0
        diag[0] = diag[-1] = 1.0
        bands = np.zeros((3, len(u)))
        bands[0, 1:], bands[1], bands[2, :-1] = cond, diag, cond
        bands[0, 1] = 0.0
        bands[2, -2] = 0.0
        change = solve_banded((1, 1), bands, -res)
        u = u + np.clip(change, -0.1, 0.1)
        if np.max(np.abs(change)) < 1e-9:
            break
    else:
        raise AssertionError("Poisson iteration did not converge")
    return u[sheet] - affinity, -cond[sheet] * (u[sheet + 1] - u[sheet])


def grid_slope(work_function, density, **options):
    high = solve_contact(work_function + 0.05, density, **options)[0]
    low = solve_contact(work_function - 0.05, density, **options)[0]
    return (high - low) / 0.1


def simple_slope(density, series=thickness / eps_layer):
    return 1 / (1 + e * density * series)


def simple_barrier(work_function):
    s = simple_slope(state_density)
    return s * (work_function - affinity) + (1 - s) * (gap - neutrality)


def depletion_charge(barrier, doping=donors, temp=room):
    bend = barrier - bulk_level(doping, temp) - k * temp / e
    return np.sqrt(2 * e * eps_semi * doping * bend)


def depletion_capacitance(barrier, doping=donors):
    return eps_semi * e * doping / depletion_charge(barrier, doping)


def full_slope(work_function, density, doping, layer):
    """Slope with depletion charge kept, at the barrier from charge balance."""
    def balance(b):
        charge = depletion_charge(b, doping) - e * density * (gap - neutrality - b)
        return work_function - affinity - b - layer * charge / eps_layer
    b = brentq(balance, bulk_level(doping) + k * room / e + 1e-6, gap)
    total = e * density + depletion_capacitance(b, doping)
    return 1 / (1 + total * layer / eps_layer)


# Barriers of the example: grid solution against the linear law
metals = np.array([4.3, 4.6, 4.9, 5.2, 5.5])
grid = np.array([solve_contact(w, uniform(state_density)) for w in metals])
simple = simple_barrier(metals)
slope = simple_slope(state_density)
fitted = np.polyfit(metals, grid[:, 0], 1)[0]
assert abs(fitted / slope - 1) < 0.005           # depletion charge is left out
shift = -slope * thickness * depletion_charge(simple) / eps_layer
assert np.max(np.abs(grid[:, 0] - simple - shift)) < 1e-4
assert np.allclose(grid[:, 1], depletion_charge(grid[:, 0]), rtol=5e-3)

# Slope over wide ranges of state density, thickness and doping
sweep = []
for dens in (0.0, 1e17, 1e18, 1e19):
    for layer in (0.5e-9, 2e-9):
        for doping in (1e22, 1e23):
            found = grid_slope(4.9, uniform(dens), doping=doping, layer=layer)
            sweep.append(abs(found / full_slope(4.9, dens, doping, layer) - 1))
assert max(sweep) < 3e-3
limits = [grid_slope(4.9, uniform(dens)) for dens in (0.0, 1e17, 1e18, 1e19)]

# Energy-dependent density: the local slope holds the density at the Fermi level
def tilted(x):
    return state_density * (1 + x / 0.5)


tilted_slopes = []
for w in (4.4, 5.4):
    b = solve_contact(w, tilted)[0]
    local = e * tilted(gap - neutrality - b) + depletion_capacitance(b)
    found = grid_slope(w, tilted)
    assert abs(found * (1 + local * thickness / eps_layer) - 1) < 3e-3
    tilted_slopes.append(found)
assert abs(tilted_slopes[1] / tilted_slopes[0] - 1) > 0.05

# For the barrier at the state sheet, depth of the state charge and screening
# in the metal add to d/eps; the band edge at the semiconductor surface differs
depth = 0.3e-9
metal_electrons = 6e28
fermi_energy = hbar**2 * (3 * pi**2 * metal_electrons) ** (2 / 3) / (2 * m_e)
screening = np.sqrt(2 * epsilon_0 * fermi_energy / (3 * metal_electrons * e**2))
series = thickness / eps_layer
slope_depth = simple_slope(state_density, series + depth / eps_semi)
slope_metal = simple_slope(state_density, series + screening / epsilon_0)
slope_both = simple_slope(state_density,
                          series + depth / eps_semi + screening / epsilon_0)
for predicted, options in ((slope_depth, dict(depth=depth)),
                           (slope_metal, dict(screening=screening)),
                           (slope_both, dict(depth=depth, screening=screening))):
    found = grid_slope(4.9, uniform(state_density), **options)
    assert abs(found / predicted - 1) < 0.005    # depletion charge is left out

# Temperature of use, with gap and neutrality level held fixed
slope_hot = grid_slope(4.9, uniform(state_density), temp=400.0)
assert abs(slope_hot / slope - 1) < 0.005

# Image-force lowering: maximum of the barrier profile against closed form.
# The layer is ignored in the image force, so this is an upper estimate.
field = depletion_charge(simple) / eps_semi
lowering = np.sqrt(e * field / (4 * pi * eps_semi))
for f, low in zip(field, lowering):
    peak = minimize_scalar(lambda nm: f * nm * 1e-9
                           + e / (16 * pi * eps_semi * nm * 1e-9),
                           bounds=(0.1, 50), method="bounded")
    assert abs(peak.fun / low - 1) < 1e-6
slope_image = np.polyfit(metals, simple - lowering, 1)[0]

# Tunnelling scales and the density implied by a slope of 0.1
tunnel_energy = hbar / 2 * np.sqrt(donors / (mass_electron * eps_semi))  # eV
layer_barrier = 2.0
transmission = np.exp(-2 * thickness * np.sqrt(2 * m_e * layer_barrier * e) / hbar)
target = 0.1
implied = brentq(lambda q: simple_slope(q) - target, 1e16, 1e20)
assert abs(implied * e * thickness / eps_layer / (1 / target - 1) - 1) < 1e-6
middle = 2
width = depletion_charge(simple[middle]) / (e * donors)

print(f"electron affinity {affinity:.2f} eV, gap {gap:.2f} eV")
print(f"neutrality level above valence edge {neutrality:.2f} eV")
print(f"pinned barrier, gap minus neutrality level {gap - neutrality:.2f} eV")
print(f"layer thickness {thickness * 1e9:.1f} nm")
print(f"relative permittivity: layer {eps_layer / epsilon_0:.1f}, "
      f"semiconductor {eps_semi / epsilon_0:.1f}")
print(f"state density D {state_density * 1e-4:.1e} 1/(cm2 eV)")
print(f"doping {donors * 1e-6:.1e} 1/cm3, temperature {room:.0f} K")
print(f"e^2 D {e * state_density * 100:.2f} uF/cm2")
print(f"layer capacitance eps/d {eps_layer / thickness * 100:.3f} uF/cm2")
print(f"e^2 D d/eps {e * state_density * series:.3f}")
print(f"slope S, simple formula {slope:.4f}")
print(f"slope fitted to grid barriers {fitted:.4f}")
print("work function, barrier simple, barrier grid (eV), layer field (MV/cm)")
for w, b, g in zip(metals, simple, grid[:, 0]):
    print(f"  {w:.1f}  {b:.4f}  {g:.4f}  {(w - affinity - b) / thickness * 1e-8:+.2f}")
print("grid slope at work function 4.9 eV for D in 1/(cm2 eV):")
for dens, s in zip((0.0, 1e17, 1e18, 1e19), limits):
    print(f"  D {dens * 1e-4:.0e}: grid {s:.4f}, simple {simple_slope(dens):.4f}")
print(f"largest relative difference of finite-step grid slope from full formula {max(sweep):.1e}")
print(f"tilted D, grid slope at 4.4 eV {tilted_slopes[0]:.4f}, "
      f"at 5.4 eV {tilted_slopes[1]:.4f}")
print(f"D implied by slope {target:.1f}: {implied * 1e-4:.2e} 1/(cm2 eV)")
print("neglected effects; single values are for work function 4.9 eV")
print(f"depletion width {width * 1e9:.0f} nm")
print(f"depletion charge {depletion_charge(simple[middle]) * 100:.4f} uC/cm2")
print(f"depletion capacitance "
      f"{depletion_capacitance(simple[middle]) * 100:.4f} uF/cm2")
print(f"barrier shift by depletion charge {shift[middle] * 1e3:.2f} meV")
print(f"largest field in semiconductor {field[middle] * 1e-8:.4f} MV/cm")
print(f"image-force lowering with layer ignored {lowering[middle] * 1e3:.1f} meV")
print(f"slope with image-force lowering, layer ignored in it {slope_image:.4f}")
print(f"state-charge depth {depth * 1e9:.1f} nm gives slope at state sheet {slope_depth:.4f}")
print(f"metal electron density {metal_electrons * 1e-6:.0e} 1/cm3")
print(f"metal screening {screening * 1e9:.4f} nm gives slope {slope_metal:.4f}")
print(f"charge depth and metal screening together give slope at state sheet {slope_both:.4f}")
print(f"tunnelling energy E00 {tunnel_energy * 1e3:.2f} meV, "
      f"kT {k * room / e * 1e3:.2f} meV")
print(f"layer transmission, {layer_barrier:.0f} eV barrier: {transmission:.1e}")
print(f"doping over band density "
      f"{donors / band_density(mass_electron, room):.4f}")
print(f"bulk conduction edge above Fermi level {bulk_level(donors):.4f} eV")
print(f"grid slope at 400 K, gap held fixed {slope_hot:.4f}")
print("all good")
```

Printed output:

```
electron affinity 4.07 eV, gap 1.42 eV
neutrality level above valence edge 0.50 eV
pinned barrier, gap minus neutrality level 0.92 eV
layer thickness 1.0 nm
relative permittivity: layer 4.0, semiconductor 12.9
state density D 1.0e+14 1/(cm2 eV)
doping 1.0e+16 1/cm3, temperature 300 K
e^2 D 16.02 uF/cm2
layer capacitance eps/d 3.542 uF/cm2
e^2 D d/eps 4.524
slope S, simple formula 0.1810
slope fitted to grid barriers 0.1807
work function, barrier simple, barrier grid (eV), layer field (MV/cm)
  4.3  0.7951  0.7926  -5.65
  4.6  0.8494  0.8468  -3.19
  4.9  0.9037  0.9010  -0.74
  5.2  0.9580  0.9552  +1.72
  5.5  1.0123  1.0094  +4.18
grid slope at work function 4.9 eV for D in 1/(cm2 eV):
  D 0e+00: grid 0.9898, simple 1.0000
  D 1e+13: grid 0.6838, simple 0.6885
  D 1e+14: grid 0.1807, simple 0.1810
  D 1e+15: grid 0.0216, simple 0.0216
largest relative difference of finite-step grid slope from full formula 3.5e-05
tilted D, grid slope at 4.4 eV 0.1554, at 5.4 eV 0.2072
D implied by slope 0.1: 1.99e+14 1/(cm2 eV)
neglected effects; single values are for work function 4.9 eV
depletion width 334 nm
depletion charge 0.0534 uC/cm2
depletion capacitance 0.0342 uF/cm2
barrier shift by depletion charge -2.73 meV
largest field in semiconductor 0.0468 MV/cm
image-force lowering with layer ignored 22.9 meV
slope with image-force lowering, layer ignored in it 0.1797
state-charge depth 0.3 nm gives slope at state sheet 0.1682
metal electron density 6e+22 1/cm3
metal screening 0.0586 nm gives slope 0.1519
charge depth and metal screening together give slope at state sheet 0.1428
tunnelling energy E00 2.00 meV, kT 25.85 meV
layer transmission, 2 eV barrier: 5.1e-07
doping over band density 0.0230
bulk conduction edge above Fermi level 0.0975 eV
grid slope at 400 K, gap held fixed 0.1807
all good
```
